# Anti-trapping flux for a phase-field front without diffusion behind it: a program that tests the result

```python
"""
Result under test: in a thin-interface phase-field model with no diffusion in
the growing phase, the flux
    j = a W (1-k) C (dphi/dt) n,   a = 1/(2 sqrt 2),
cancels the spurious first-order solute trapping.

phi  phase field, +1 growing phase, -1 parent phase; n points to the parent
W    interface width in phi = -tanh(x / (sqrt2 W));  g = (1-phi)/2
C    parent-side concentration with the local chemical potential
c    true concentration, c = [k + (1-k) g] C;  k partition coefficient
D    parent diffusivity, D g(phi) locally;  V front speed;  eps = V W / D
ell  depth (in W) to which the growing phase still exchanges solute
"""
import numpy as np
import mpmath as mp
from scipy import constants
from scipy.integrate import solve_ivp, quad
from scipy.linalg import solve_banded
from scipy.special import expit, exp1

ROOT2 = np.sqrt(2.0)


def exchange_depth(eps, k):
    return (np.log(ROOT2 / (eps * k)) - np.euler_gamma) / ROOT2


def steady_jump(eps, k, amplitude, distortion=0.0):
    """C_plus/C_minus - 1 from numerical integration of the steady profile.

    C_minus = c_solid/k; C_plus is the parent field extrapolated to x = 0.
    amplitude multiplies the anti-trapping flux; distortion adds an O(eps)
    change to the phase-field profile. Unknown: eta = (C/C_minus - 1)/eps.
    """
    def profile(x):
        y = x / ROOT2
        sech2 = 1.0 / np.cosh(y) ** 2
        arg = y + eps * distortion * sech2
        slope = 1 / ROOT2 - eps * distortion * ROOT2 * sech2 * np.tanh(y)
        g = expit(2 * arg)
        source = 1 - amplitude * ROOT2 * slope * expit(-2 * arg)
        return g, source

    def rhs(x, eta):
        g, source = profile(x)
        return -(eps * k / g) * eta - (1 - k) * source * (1 + eps * eta)

    g_start = eps * k / 50
    x_start = np.log(g_start / (1 - g_start)) / ROOT2
    g, source = profile(x_start)
    eta_start = -(1 - k) * source * g / (eps * k)
    x_end = 25.0
    sol = solve_ivp(rhs, (x_start, x_end), [eta_start], method="DOP853",
                    rtol=1e-12, atol=1e-14)
    assert sol.success
    eta = sol.y[0, -1]
    return (1 - k) * np.expm1(eps * x_end) + eps * eta * np.exp(eps * x_end)


def evolve(k, D, times, fronts, x_min, x_max, amplitude, C_start, power=0):
    """Implicit finite volumes for the solute equation, lengths in W.

    power = 0 for a flat front, 1 for a cylinder. Returns cell centres,
    final concentration c, and the value of C at phi = 0 after each step.
    """
    dx = 0.2
    n = int(round((x_max - x_min) / dx))
    faces = x_min + dx * np.arange(n + 1)
    x = 0.5 * (faces[1:] + faces[:-1])
    inner = faces[1:-1]
    area = inner ** power
    volume = x ** power * dx
    C = C_start(x)
    c = (k + (1 - k) * expit(ROOT2 * (x - fronts[0]))) * C
    g_old = expit(ROOT2 * (inner - fronts[0]))
    at_front = [np.interp(fronts[0], x, C)]
    a = 1 / (2 * ROOT2)
    band = np.zeros((3, n))
    for step in range(1, len(times)):
        dt = times[step] - times[step - 1]
        z = fronts[step]
        weight = k + (1 - k) * expit(ROOT2 * (x - z))
        g_new = expit(ROOT2 * (inner - z))
        phi_rate = -2 * (g_new - g_old) / dt
        anti = amplitude * a * (1 - k) * phi_rate
        conduct = D * 0.5 * (g_new + g_old) / dx
        from_left = area * (conduct + anti / 2)
        from_right = area * (-conduct + anti / 2)
        band[1] = volume * weight / dt
        band[1, :-1] += from_left
        band[1, 1:] -= from_right
        band[0, 1:] = from_right
        band[2, :-1] = -from_left
        C = solve_banded((1, 1), band, volume * c / dt)
        c = weight * C
        g_old = g_new
        at_front.append(np.interp(z, x, C))
    return x, c, np.array(at_front)


def sharp_solid(T, k):
    """Solid concentration / melt concentration, sharp front, T = V x / D."""
    def transform(s):
        M = (1 + mp.sqrt(1 + 4 * s)) / 2
        return M / (s * (M - 1 + k))
    return k * float(mp.invertlaplace(transform, T, method="talbot"))


# ---- example parameters: rough values for P in Ge freezing from the melt
k = 0.08
D_cm2_s = 1e-4
V_um_s = 10.0
W_um = 50.0
c_melt = 1e17
V_cm_s = V_um_s * 1e-4
diff_length_um = D_cm2_s / V_cm_s * 1e4
eps = W_um / diff_length_um
ell = exchange_depth(eps, k)

# ---- steady flat front: trapping law, its cancellation, and the residue
small = 1e-3
law_small = -small * (1 - k) * exchange_depth(small, k)
jump_small = steady_jump(small, k, 0.0)
assert abs(jump_small / law_small - 1) < 0.02
for amplitude in (0.5, 2.0):
    part = steady_jump(small, k, amplitude)
    assert abs(part / ((1 - amplitude) * law_small) - 1) < 0.02
residue = {e: steady_jump(e, k, 1.0) / e**2 for e in (1e-3, 1e-4)}
log_slope = (residue[1e-4] - residue[1e-3]) / np.log(10)
assert abs(log_slope / (k * (1 - k) / 2) - 1) < 0.05
for e in (1e-2, 1e-3):
    assert abs(steady_jump(e, k, 1.0, distortion=0.5)) < 3 * e**2

jump_without = steady_jump(eps, k, 0.0)
jump_with = steady_jump(eps, k, 1.0)
assert abs(jump_with) < 0.02 * abs(jump_without)

# ---- interface excess that controls stretching and surface diffusion
excess = (quad(lambda s: expit(ROOT2 * s), -40, 0)[0]
          - quad(lambda s: 1 - expit(ROOT2 * s), 0, 40)[0])
assert abs(excess) < 1e-8

# ---- curved front: cylinder R = 2 lam sqrt(D t) with exact sharp solution
lam = 0.7
C_cyl = 1 / (1 - (1 - k) * lam**2 * np.exp(lam**2) * exp1(lam**2))
radii = np.arange(20.0, 50.0, 0.05)
cyl_times = radii**2 / (4 * lam**2)


def cylinder_start(r):
    outside = np.maximum(r, radii[0])
    ratio = exp1((lam * outside / radii[0]) ** 2) / exp1(lam**2)
    return 1 + (C_cyl - 1) * ratio


cyl_error = {}
for amplitude in (0.0, 1.0):
    r, c, _ = evolve(k, 1.0, cyl_times, radii, 0.0, 250.0, amplitude,
                     cylinder_start, power=1)
    cyl_error[amplitude] = np.interp(35.0, r, c) / (k * C_cyl) - 1
assert abs(cyl_error[1.0]) < 0.01
assert cyl_error[0.0] > 0.05

# ---- initial transient of a flat front, lengths in W, V = 1
depths_mm = np.array([2.0, 4.0, 8.0])
depths = depths_mm * 1e3 / W_um
fronts = np.arange(0.0, 175.0, 0.05)
sharp = np.array([sharp_solid(d * eps, k) for d in depths])
solid, front_C = {}, {}
for amplitude in (0.0, 1.0):
    x, c, front_C[amplitude] = evolve(k, 1 / eps, fronts, fronts, -15.0,
                                      480.0, amplitude, np.ones_like)
    solid[amplitude] = np.interp(depths, x, c)
dev_without = solid[0.0] / sharp - 1
dev_with = solid[1.0] / sharp - 1
assert np.all(np.abs(dev_with) < 0.4 * np.abs(dev_without))

# back-diffusion: frozen value equals k C_plus when the front is ell further
C_plus = front_C[1.0] / (1 - eps * (1 - k) * np.log(2) / ROOT2)
now = solid[1.0] / (k * np.interp(depths, fronts, C_plus)) - 1
later = solid[1.0] / (k * np.interp(depths + ell, fronts, C_plus)) - 1
assert np.all(np.abs(later) < 0.01)
assert now[0] > 0.03

# halving W must shrink the remaining error about as eps * ell does
eps_half = eps / 2
fronts_half = np.arange(0.0, 95.0, 0.05)
x, c, _ = evolve(k, 1 / eps_half, fronts_half, fronts_half, -15.0, 550.0,
                 1.0, np.ones_like)
dev_half = np.interp(2 * depths[0], x, c) / sharp[0] - 1
assert 0.4 < dev_half / dev_with[0] < 0.75

# ---- size of neglected effects (rough inputs for the Ge melt)
layer_mm = 1.0
stirred = k / (k + (1 - k) * np.exp(-layer_mm * 1e3 / diff_length_um))
rho_liquid, rho_solid = 5.6, 5.3
trap_speed_m_s = 1.0
ratio = V_um_s * 1e-6 / trap_speed_m_s
real_trapping = (k + ratio) / (1 + ratio) / k - 1
D_solid = 1e-10
growth_time = depths_mm[-1] * 1e3 / V_um_s
solid_spread_um = np.sqrt(D_solid * growth_time) * 1e4
T_melt, heat, atoms = 1211.0, 37e3, 4.4e22
liquidus_slope = (1 - k) * constants.R * T_melt**2 / heat
depression = liquidus_slope * c_melt / atoms / k
G_needed = depression * (1 - k) * V_cm_s / D_cm2_s

print(f"partition coefficient k (rough) = {k:.2f}")
print(f"melt diffusivity D (rough) = {D_cm2_s:.1e} cm2/s")
print(f"front speed V = {V_um_s:.1f} um/s")
print(f"phosphorus in melt = {c_melt:.1e} cm^-3")
print(f"numerical width W = {W_um:.1f} um")
print(f"diffusion length D/V = {diff_length_um:.0f} um")
print(f"eps = V W/D = {eps:.3f}")
print(f"exchange depth ell = {ell:.3f} W = {ell*W_um:.0f} um")
print(f"anti-trapping coefficient a = {1/(2*ROOT2):.5f}")
print("Steady flat front, C_plus/C_minus - 1:")
print(f" eps=0.001 no flux: numeric {jump_small:.6f}, law {law_small:.6f}")
print(f" example no flux: numeric {jump_without:.4f}, "
      f"law {-eps*(1-k)*ell:.4f}")
print(f" example with flux: numeric {jump_with:.2e}")
print(f" k_eff without flux = {k/(1+jump_without):.5f}")
print(f" k_eff with flux = {k/(1+jump_with):.5f}")
print(f" residue log coefficient: numeric {log_slope:.5f}, "
      f"formula {k*(1-k)/2:.5f}")
print(f"Cylinder, lambda = {lam:.1f}: sharp C_i/c_inf = {C_cyl:.4f}")
print(f" solid error with flux = {100*cyl_error[1.0]:.2f} %")
print(f" solid error without flux = {100*cyl_error[0.0]:.2f} %")
print("Transient: P in solid (1e16 cm^-3): sharp, with flux, without")
for i, d in enumerate(depths_mm):
    values = np.array([sharp[i], solid[1.0][i], solid[0.0][i]])
    v = values * c_melt / 1e16
    print(f" {d:.0f} mm: {v[0]:.3f}, {v[1]:.3f}, {v[2]:.3f}")
    print(f"   error with {100*dev_with[i]:.2f} %, "
          f"without {100*dev_without[i]:.2f} %")
    print(f"   solid/(k C_plus)-1: same place {100*now[i]:.2f} %, "
          f"front ell ahead {100*later[i]:.2f} %")
print(f"Error with flux at 2 mm, W = {W_um/2:.0f} um: {100*dev_half:.2f} %")
print("Neglected effects (rough inputs):")
print(f" stirred melt, layer {layer_mm:.0f} mm: steady solid/melt = "
      f"{stirred:.3f} (quiescent: 1)")
print(f" density change on freezing = {100*(1-rho_solid/rho_liquid):.1f} %")
print(f" real trapping, speed scale {trap_speed_m_s:.0f} m/s: "
      f"k raised by {100*real_trapping:.4f} %")
print(f" solid diffusivity = {D_solid:.0e} cm2/s, "
      f"growth time = {growth_time:.0f} s")
print(f" spread in solid = {solid_spread_um:.2f} um")
print(f" melting point = {T_melt:.0f} K, heat = {heat/1e3:.0f} kJ/mol")
print(f" largest liquidus depression = {depression:.4f} K")
print(f" gradient needed for flat front = {G_needed:.3f} K/cm")
print("checks complete")
```

Output:

```
partition coefficient k (rough) = 0.08
melt diffusivity D (rough) = 1.0e-04 cm2/s
front speed V = 10.0 um/s
phosphorus in melt = 1.0e+17 cm^-3
numerical width W = 50.0 um
diffusion length D/V = 1000 um
eps = V W/D = 0.050
exchange depth ell = 3.741 W = 187 um
anti-trapping coefficient a = 0.35355
Steady flat front, C_plus/C_minus - 1:
 eps=0.001 no flux: numeric -0.005967, law -0.005987
 example no flux: numeric -0.1562, law -0.1721
 example with flux: numeric 7.35e-04
 k_eff without flux = 0.09480
 k_eff with flux = 0.07994
 residue log coefficient: numeric 0.03681, formula 0.03680
Cylinder, lambda = 0.7: sharp C_i/c_inf = 1.7270
 solid error with flux = -0.25 %
 solid error without flux = 9.22 %
Transient: P in solid (1e16 cm^-3): sharp, with flux, without
 2 mm: 2.617, 2.691, 3.088
   error with 2.84 %, without 18.02 %
   solid/(k C_plus)-1: same place 4.06 %, front ell ahead -0.22 %
 4 mm: 3.691, 3.736, 4.229
   error with 1.23 %, without 14.58 %
   solid/(k C_plus)-1: same place 2.29 %, front ell ahead -0.15 %
 8 mm: 5.327, 5.341, 5.914
   error with 0.26 %, without 11.01 %
   solid/(k C_plus)-1: same place 1.11 %, front ell ahead -0.11 %
Error with flux at 2 mm, W = 25 um: 1.69 %
Neglected effects (rough inputs):
 stirred melt, layer 1 mm: steady solid/melt = 0.191 (quiescent: 1)
 density change on freezing = 5.4 %
 real trapping, speed scale 1 m/s: k raised by 0.0115 %
 solid diffusivity = 1e-10 cm2/s, growth time = 800 s
 spread in solid = 2.83 um
 melting point = 1211 K, heat = 37 kJ/mol
 largest liquidus depression = 0.0086 K
 gradient needed for flat front = 0.079 K/cm
checks complete
```
